# In-Plane Magnetic Field on a Quantum Well: Diamagnetic Shift and Heavier Mass, part 2

An electron of charge $-e$ and isotropic mass $m$ moves freely in the plane $(x,y)$ and is bound along $z$ by a potential $V(z)$. A uniform magnetic field $B$ points along $y$, with vector potential $\mathbf A=(Bz,0,0)$. The band is parabolic and spin is left out. The algebra uses atomic units, $e=\hbar=1$, with $m$ in electron masses. For in-plane wave numbers $k_x$, $k_y$,

$$H(k_x,k_y)=h_0+\frac{(k_x+Bz)^2}{2m}+\frac{k_y^2}{2m},\qquad h_0=\frac{p_z^2}{2m}+V(z).$$

The zero-field states obey $h_0|n\rangle=E_n|n\rangle$, with $|0\rangle$ the ground state; $z_{n0}$ is the matrix element of $z$ between $|n\rangle$ and $|0\rangle$. Angle brackets without labels are averages in $|0\rangle$. With $z_0=\langle z\rangle$, $\zeta=z-z_0$ and $q=k_x+Bz_0$, the energy through order $B^2$ is

$$E=E_0+\frac{B^2(\langle z^2\rangle-\langle z\rangle^2)}{2m}+\frac{q^2}{2m_x}+\frac{k_y^2}{2m},\qquad m_x=m(1+\delta).$$

Here $\delta=2B^2S/m$, or $2e^2B^2S/m$ in ordinary units, and

$$S=\sum_{n>0}\frac{|z_{n0}|^2}{E_n-E_0}.$$

The second term of $E$ is the shift $D$. With the magnetic length $l_B$, where $l_B^2=1/B$ (in ordinary units $\hbar/(eB)$), the variance bounds $\delta$:

$$4\left(\frac{\langle\zeta^2\rangle}{l_B^2}\right)^2\le\delta\le\frac{4D}{E_1-E_0}.$$

To first order in the magnetic terms, the mean position at given $q$ is

$$\langle\zeta\rangle_q=2\sum_{n>0}c_n\zeta_{0n}=-\frac{2BqS}{m}-\frac{B^2C}{m},\qquad
C=\sum_{n>0}\frac{\zeta_{0n}(\zeta^2)_{n0}}{E_n-E_0},$$

where $c_n$ is the admixture of $|n\rangle$ and the states are real. The first term is the response to the Lorentz force.

At $q=0$ the variational principle makes $E_0+D$ an upper bound on the true ground energy at any field; the first correction is negative and of order $B^4$. In an asymmetric well the energy also has terms odd in $q$, beginning at order $B^3$. They are absent in a symmetric well.

## Two solvable wells and a gated GaAs well

The field $B$ lies along $y$ and the well confines along $z$. In atomic units $z_0=\langle z\rangle$ is the mean position in the zero-field ground state, $\zeta=z-z_0$, and $q=k_x+Bz_0$ is the centred wave number across the field. The first half found the shift $D=B^2\langle\zeta^2\rangle/(2m)$ and the mass $m_x=m(1+\delta)$, with $\delta=2B^2S/m$ and $S=\sum_{n>0}|z_{n0}|^2/(E_n-E_0)$. The magnetic length obeys $l_B^2=1/B$. The Hamiltonian at given $q$ is $p_z^2/(2m)+V+(q+B\zeta)^2/(2m)$.

A parabolic well, $V=\tfrac12m\omega_0^2\zeta^2$, can be solved at any field. Put $B=m\omega_c$, where $\omega_c$ is the cyclotron frequency, and $\Omega^2=\omega_0^2+\omega_c^2$. The potential and magnetic terms add up to

$$\frac{m\Omega^2}{2}\zeta^2+\omega_cq\zeta+\frac{q^2}{2m}
=\frac{m\Omega^2}{2}\left(\zeta+\frac{\omega_cq}{m\Omega^2}\right)^2+\frac{q^2}{2m}\left(1-\frac{\omega_c^2}{\Omega^2}\right).$$

This is a displaced oscillator of frequency $\Omega$, with ground energy

$$E=\frac{\Omega}{2}+\frac{q^2}{2m}\,\frac{\omega_0^2}{\omega_0^2+\omega_c^2},\qquad
\frac{m_x}{m}=1+\frac{\omega_c^2}{\omega_0^2}.$$

On the side of the general formulas, $\langle\zeta^2\rangle=1/(2m\omega_0)$, and $\zeta$ connects the ground state to the first excited state alone, at the distance $\omega_0$. Therefore $S=1/(2m\omega_0^2)$ and $\delta=\omega_c^2/\omega_0^2$, so $m(1+\delta)$ is the full answer here. The shift formula gives $D=\omega_c^2/(4\omega_0)$, the first term in the expansion of $(\Omega-\omega_0)/2$.

A well with hard walls at $z=\pm L/2$ shows how the corrections grow with width. Its ground state is $\psi_0=\sqrt{2/L}\cos\kappa z$ with $\kappa=\pi/L$. By symmetry $\langle z\rangle=0$. Using $2\cos^2\kappa z=1+\cos2\kappa z$,

$$\langle z^2\rangle=\frac1L\int_{-L/2}^{L/2}z^2(1+\cos2\kappa z)\,dz=L^2\left(\frac1{12}-\frac1{2\pi^2}\right).$$

The second part comes from two integrations by parts, which give $\int z^2\cos2\kappa z\,dz=-L^3/(2\pi^2)$ between the walls.

For $S$ the sum over states is replaced by one differential equation. The function $\chi=\sum_{n>0}|n\rangle z_{n0}/(E_n-E_0)$ satisfies $(h_0-E_0)\chi=z\psi_0$, and $S=\langle\psi_0|z|\chi\rangle$. With $E_0=\kappa^2/(2m)$ the equation is

$$\chi''+\kappa^2\chi=-2m\sqrt{2/L}\;z\cos\kappa z .$$

Try $\chi=\sqrt{2/L}\,(az\cos\kappa z+bz^2\sin\kappa z+c\sin\kappa z)$. The operator on the left turns $z\cos\kappa z$ into $-2\kappa\sin\kappa z$, turns $z^2\sin\kappa z$ into $2\sin\kappa z+4\kappa z\cos\kappa z$, and annihilates $\sin\kappa z$. Matching the terms in $z\cos\kappa z$ gives $b=-m/(2\kappa)$, and cancelling those in $\sin\kappa z$ gives $a=b/\kappa$. The condition $\chi(L/2)=0$ gives $c=-bL^2/4$. Hence

$$\chi=\frac{m}{2\kappa}\sqrt{\frac2L}\left[\left(\frac{L^2}{4}-z^2\right)\sin\kappa z-\frac z\kappa\cos\kappa z\right].$$

This is odd in $z$ and so orthogonal to $\psi_0$, as required. Multiplying by $z\psi_0$ and integrating,

$$S=\frac{m}{\kappa L}\left[\frac12\int z\left(\frac{L^2}{4}-z^2\right)\sin2\kappa z\,dz-\frac1\kappa\int z^2\cos^2\kappa z\,dz\right].$$

In the first integral the polynomial vanishes at the walls. One integration by parts leaves $(2\kappa)^{-1}\int(L^2/4-3z^2)\cos2\kappa z\,dz$. The constant integrates to zero over a full period, and the earlier integral gives $(L/2\pi)\cdot3L^3/(2\pi^2)=3L^4/(4\pi^3)$. The second integral is $(L/2)\langle z^2\rangle$. With $1/\kappa=L/\pi$ the bracket becomes

$$\frac{3L^4}{8\pi^3}-\frac{L^4}{\pi}\left(\frac1{24}-\frac1{4\pi^2}\right)=\frac{L^4(15-\pi^2)}{24\pi^3},$$

and therefore

$$S=\frac{mL^4(15-\pi^2)}{24\pi^4},\qquad \delta=\frac{15-\pi^2}{12\pi^4}\left(\frac L{l_B}\right)^4 .$$

The shift grows as $L^2$ and the relative mass increase as $L^4$. The latter does not depend on $m$.

The second subband of the same well becomes lighter. With $u$ measured from one wall, the states are $\sqrt{2/L}\sin(j\pi u/L)$ with $j=1,2,\dots$ and energies $j^2\varepsilon$, where $\varepsilon=\pi^2/(2mL^2)$. Writing the product of sines as a difference of cosines and integrating by parts gives, for $j+l$ odd,

$$|z_{jl}|=\frac{2L}{\pi^2}\left[\frac1{(j-l)^2}-\frac1{(j+l)^2}\right]=\frac{8jlL}{\pi^2(j^2-l^2)^2}.$$

For $j=2$ the level below contributes $-(0.180L)^2/(3\varepsilon)=-0.0108L^2/\varepsilon$ to $S$, and the level above contributes $+(0.195L)^2/(5\varepsilon)=+0.0076L^2/\varepsilon$. The next level, $l=5$, adds less than $0.0001L^2/\varepsilon$. The sum is negative. For $L=20$ nm and 5 T the corresponding $\delta$ is $-0.012$.

The worked example is a gated well with rough parameters of GaAs between AlGaAs barriers: width 20 nm, barrier height 0.25 eV and mass 0.067. An electric field of 0.02 MV/cm tilts the potential by 0.002 eV/nm and pushes the electron towards $-z$. The model uses one mass throughout and barriers 20 nm thick, closed by hard walls. At zero field the spacing $E_1-E_0$ is 0.0341 eV, the mean position is $-2.08$ nm from the centre, and the variance is 15.76 nm², an rms width of 3.97 nm (39.7 angstrom). The sum over states gives $S=455$ nm²/eV.

At 5 T the magnetic length is 11.47 nm and the cyclotron energy $\hbar\omega_c$ is 0.00864 eV. In ordinary units $e^2B^2/m=\hbar\omega_c/l_B^2$, which makes the arithmetic short:

$$D=\frac{0.00864}{2}\cdot\frac{15.76}{11.47^2}\ \text{eV}=5.17\times10^{-4}\ \text{eV},\qquad
\delta=2(0.00864)\,\frac{455}{11.47^2}=0.060 .$$

The shift corresponds to 6.0 K, and the mass across the field rises from 0.067 to 0.071. The bounds derived from the variance are 0.057 and 0.061, so in this well the width and the spacing alone fix $\delta$ to within a few per cent. Using $\langle z^2\rangle$ about the well centre in place of the variance would have added $2.08^2=4.3$ nm² and made the shift 27 per cent too large. A hard-wall well of the same width has $D=4.29\times10^{-4}$ eV and $\delta=0.041$. Finite barriers and tilt are both absent there, and the comparison does not separate their effects.

Diagonalizing the Hamiltonian with the field present tests the expansion. In the table the energies are the shifts at $q=0$, and the mass ratios come from the curvature there.

| $B$ (T) | $D$ (eV) | diagonalized (eV) | $1+\delta$ | diagonalized |
|---|---|---|---|---|
| 2.5 | 1.293e-4 | 1.289e-4 | 1.0149 | 1.0150 |
| 5 | 5.17e-4 | 5.11e-4 | 1.060 | 1.060 |
| 10 | 2.07e-3 | 1.98e-3 | 1.239 | 1.248 |

The formula overestimates the shift, as the variational argument requires, by 1.2 per cent of the diagonalized value at 5 T and 4.5 per cent at 10 T. Between 2 T and 4 T the error in the shift grows by a factor of 15.8, close to the 16 of a $B^4$ term. The mass increase $m_x/m-1$ is underestimated by 1 per cent of its value at 5 T and by 4 per cent at 10 T.

The dispersion at finite $q$ is less accurate than these figures suggest. At a density of $2\times10^{10}$ cm⁻² the Fermi wave number is $k_F=\sqrt{2\pi n}=0.0354$ nm⁻¹ and the zero-field Fermi energy is $7.1\times10^{-4}$ eV. For $|q|\le k_F$ at 5 T the formula errs by up to $2.0\times10^{-5}$ eV. That is 3 per cent of the Fermi energy, but the mass correction itself lowers the energy at $k_F$ by just $7.1\times10^{-4}\times0.060/1.060=4.0\times10^{-5}$ eV. The error at $q=0$ accounts for $0.6\times10^{-5}$ eV, and the small error in the curvature for far less. The rest, $1.4\times10^{-5}$ eV, comes from the terms odd in $q$ that the tilt allows: it is half the difference between the diagonalized energies at $-k_F$ and $+k_F$. The mean of the energies at $+q$ and $-q$ is free of such terms, and the mass is better extracted from that mean than from one side of the dispersion.

For an electron at $q=k_F$ the Lorentz-force term gives a displacement $-2BqS/m=-2(0.00864)(0.0354)(455)=-0.28$ nm, 7 per cent of the rms width. This small displacement, odd in $q$, is what produces the 6 per cent increase in mass. In the tilted well the term $-B^2C/m$ adds about $-0.05$ nm even at rest, and the diagonalized displacements are $-0.305$ nm at $+k_F$ and $+0.225$ nm at $-k_F$.

For a gas at fixed density the two corrections act differently. The shift moves the whole subband and leaves the filling measured from its edge unchanged. It matters relative to a contact, a gate or another subband. The mass enters the density of states. At zero temperature the occupied region is, within the formula, an ellipse of area $2\pi E_F\sqrt{mm_x}$ in wave-number space. With two spins and $(2\pi)^2$ per state and unit area, $n=E_F\sqrt{mm_x}/\pi$. At 5 T the Fermi energy from the subband edge therefore falls by the factor $1/\sqrt{1.060}$, about 3 per cent.

Real wells break the assumption of a fixed potential, because the electrons repel one another. A self-consistent Hartree calculation at zero magnetic field, with the mean of the electric fields on the two sides held fixed, raises the shift by 0.8 per cent and $\delta$ by 1.6 per cent at this density. It uses a relative permittivity of 13 and omits exchange and correlation, which at this density cannot be assumed smaller. The radius per electron, $1/\sqrt{\pi n}=40$ nm, is about four effective Bohr radii of 10 nm, and the Coulomb energy at that distance, $2.8\times10^{-3}$ eV, is about four times the Fermi energy. The Hartree figures therefore size one part of the interaction only. The repulsive potential is proportional to the density, so at ten times the density a linear extrapolation suggests roughly 8 and 16 per cent, and a self-consistent solution is then needed.

The conduction band is not quite parabolic either. In a two-band model with gap $E_g$ the energy obeys $E(1+E/E_g)=K$, where $K$ is the parabolic kinetic energy, so $E\approx K-K^2/E_g$. Differentiating with respect to the in-plane part of $K$ gives $1-2K_z/E_g$, with $K_z$ the mean kinetic energy of confinement. For $K_z=0.0106$ eV and a gap of 1.5 eV the in-plane mass is 1.4 per cent larger, already without the magnetic field. A barrier mass of 0.09 acts on the 0.8 per cent of the probability that lies in the barriers, and in the same first-order sense raises the mass at zero magnetic field by 0.2 per cent. Solving the well with this barrier mass at 5 T also raises $\delta$ by about 3 per cent of its value and the shift by less than 1 per cent.

Spin and disorder limit how well the shift can be resolved. For a $g$ factor of magnitude 0.4 the Zeeman splitting at 5 T is $1.2\times10^{-4}$ eV, a fifth of the shift, though it moves the two spin levels in opposite directions and leaves their mean in place. A mobility of $5\times10^5$ cm²/Vs corresponds to a scattering time $\tau=\mu m/e$ and a broadening $\hbar/\tau=3.5\times10^{-5}$ eV. Small-angle scattering affects the mobility little but still broadens the levels, so this is a low estimate. It is 7 per cent of the shift, but nearly as large as the mass correction to the energy at $k_F$.

Temperature decides whether a single subband suffices. At 4 K, $k_BT=3.4\times10^{-4}$ eV is about half the Fermi energy, so the gas is not strongly degenerate, yet the Boltzmann factor for the subband spacing is of order $10^{-43}$. At 300 K that factor is 0.27, and the second subband, with its own shift and mass, has to be included.

At zero magnetic field the tilt also opens a way out of the well. On the downhill side the barrier stands $0.25-0.02-0.0084=0.2216$ eV above the level and falls by 0.002 eV/nm, so the electron would emerge after 111 nm. In the semiclassical approximation the transmission is $e^{-G}$, where, with barrier height $\Phi$ and slope $F$,

$$G=2\int_0^{\Phi/F}\sqrt{2m(\Phi-Fs)}\,ds=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3F}.$$

The result is of order $10^{-40}$ with the well mass and $10^{-47}$ with a barrier mass of 0.09, provided the barrier material continues that far; a contact behind a thinner barrier would need its own estimate. At 5 T this exit is closed for an electron that is not scattered. The magnetic term $(q+B\zeta)^2/(2m)$ grows as the square of the distance and overtakes the linear fall of the tilt, so that for $|q|\le k_F$ the total potential outside the well stays at least 0.19 eV above the level. The electric field is 5 per cent of a rough breakdown field of 0.4 MV/cm. For this well at low temperature and 5 T, neither leakage nor breakdown limits the two-constant description. More important are the error of the dispersion at finite $q$, which reaches half of the mass correction to the energy at $k_F$, and the broadening, which is nearly as large as that correction. Nonparabolicity changes the mass by about a quarter of the magnetic increase, already at zero field. The Hartree deformation of the well is a small correction at this density and grows with it; exchange and correlation, which matter in so dilute a gas, have not been estimated.

## Computed results

```
well width 20 nm, barrier height 0.25 eV
effective mass 0.067 electron masses
electric field 0.020 MV/cm = 0.0020 eV/nm
magnetic field 5.0 T, magnetic length 11.47 nm
E0 from well-centre floor 0.00843 eV
subband spacing E1-E0 0.03412 eV
cyclotron energy B/m 0.00864 eV
mean position <z> -2.075 nm
variance of z 15.764 nm^2
rms width 3.970 nm = 39.70 angstrom
S 454.59 nm^2/eV
diamagnetic shift 5.1728e-04 eV = 6.00 K
delta 0.05967, m_x 0.07100 electron masses
bounds on delta 0.05736 to 0.06063
k_x offset of minimum 0.01576 1/nm
B (T) | shift formula, diagonalized (eV) | m_x/m same order
 2.5 | 1.2932e-04, 1.2894e-04 | 1.01492, 1.01495
 5.0 | 5.1728e-04, 5.1125e-04 | 1.05967, 1.06027
10.0 | 2.0691e-03, 1.9793e-03 | 1.23867, 1.24813
shift remainder ratio, 4 T over 2 T: 15.80
hard-wall 20 nm: shift 4.2885e-04 eV, delta 0.04052
hard-wall second subband: mass term at 5 T -0.01208
density 2.0e+10 cm^-2, k_F 0.0354 1/nm
Fermi energy (zero field) 7.146e-04 eV
displacement at q=k_F -0.278 nm
largest formula error for |q|<=k_F 2.00e-05 eV
Neglected effects:
Hartree: relative change of shift +0.0075
Hartree: relative change of delta +0.0155
band gap used 1.5 eV, mean kinetic energy 0.01056 eV
nonparabolicity, relative mass change 0.0141
probability in barriers 0.0081
barrier mass 0.09: relative mass change 0.0021
Zeeman splitting for |g|=0.4: 1.16e-04 eV
mobility 5e+05 cm2/Vs: broadening 3.46e-05 eV
relative permittivity used 13
kT at 4 K 3.45e-04 eV, at 300 K 0.0259 eV
Boltzmann factor of next subband: log10 at 4 K -43.0
Boltzmann factor of next subband at 300 K 0.267
tunnelling: barrier 0.2216 eV, exit after 110.8 nm
tunnelling: log10 of transmission -40.0
field over rough breakdown field (0.4 MV/cm) 0.050
```
